**One-phonon density from a zero-temperature emission line**

The program solves ωS(ω) + ∫₀^ω ω′S(ω′)r(ω−ω′)dω′ = ωr(ω), where ω is the energy left in phonons, S is the one-phonon spectral density and r is the sideband divided by the zero-phonon-line area. It asserts that the solver recovers three modes from diagonalized oscillators and a continuous density from an explicit multiphonon series. It also asserts the formulas for the step error, the response to a zero-phonon-area error, the noise gain, the approximate tilt caused by omitting the E³ correction, and the spurious second harmonic caused by a frequency change. In a synthetic noisy spectrum with total Huang–Rhys factor 3.500, the recovered density integrates to 3.496 over 0–165 meV. The noise-free comparisons show an 11 % loss of coupling when the E³ factor is not divided out. A 5 % overestimate of the zero-phonon area gives a negative weight of −0.075 between 165 and 250 meV, where the model has no phonons. The density is a model in the rough parameter range of the nitrogen–vacancy centre in diamond, not a computed phonon spectrum.

## Program and output

```python
"""Recovery of the one-phonon spectral density S(w) from a T = 0 emission line.

Result under test: with the line written as A(w) = w0*[delta(w) + r(w)],
where w is the energy lost to phonons and w0 the zero-phonon-line (ZPL) weight,
    w*S(w) + integral_0^w x*S(x)*r(w-x) dx = w*r(w),
which is solved by marching upward in w.  Energies are in meV, S and r in 1/meV.
The resolvent q is the sideband ratio made with S replaced by -S.
"""
import numpy as np
from math import factorial
from scipy import constants as const


def recover(ratio, step):
    """March the Volterra equation; the last axis of ratio is energy."""
    count = ratio.shape[-1]
    energy = step * np.arange(count)
    f = np.zeros_like(ratio)
    for k in range(1, count):
        past = step * np.sum(f[..., 1:k] * ratio[..., k - 1:0:-1], axis=-1)
        f[..., k] = ((energy[k] * ratio[..., k] - past)
                     / (1 + 0.5 * step * ratio[..., 0]))
    density = np.empty_like(ratio)
    density[..., 0] = ratio[..., 0]
    density[..., 1:] = f[..., 1:] / energy[1:]
    return density


def sideband_ratio(density, step, sign=1):
    """Generating-function route: transform of exp(sign*S(t)) - 1."""
    return np.fft.ifft(np.expm1(sign * step * np.fft.fft(density))).real / step


def emission_weights(stiffness, shift, dipole_slope=0.0, size=90):
    """Franck-Condon weights by diagonalization in the final-state basis.

    stiffness = initial/final frequency, shift in final oscillator units,
    dipole_slope = relative dipole change per rms zero-point displacement.
    """
    n = np.arange(size)
    y = np.diag(np.sqrt(n[1:] / 2), 1)
    y = y + y.T
    hamiltonian = (np.diag(n + 0.5) + 0.5 * (stiffness**2 - 1) * y @ y
                   - stiffness**2 * shift * y)
    state = np.linalg.eigh(hamiltonian)[1][:, 0]
    state = state + dipole_slope * np.sqrt(2) * (y @ state)
    return state**2


def window_weight(density, step, low, high):
    energy = step * np.arange(len(density))
    return step * np.sum(density[(energy > low) & (energy <= high)])


# ---- Test: microscopic three-mode line, mode energies 2, 3 and 5 units ----
length = 41
line = np.zeros(length)
line[0] = 1.0
expected = np.zeros(length)
for quantum, huang_rhys in ((2, 1.2), (3, 0.8), (5, 0.5)):
    single = np.zeros(length)
    places = len(single[::quantum])
    single[::quantum] = emission_weights(1.0, np.sqrt(2 * huang_rhys))[:places]
    line = np.convolve(line, single)[:length]
    expected[quantum] = huang_rhys
lattice_ratio = line / line[0]
lattice_ratio[0] = 0.0
lattice_error = np.max(np.abs(recover(lattice_ratio, 1.0) - expected))
assert lattice_error < 1e-9

# ---- Test: continuous density with an explicit multiphonon series ----
fine = 0.125
points = 16384
grid = fine * np.arange(points)
scale, strength = 30.0, 3.5
x = grid[:3201] / scale
series = sum(strength**n / factorial(n) * x**(2 * n - 1)
             / factorial(2 * n - 1) for n in range(1, 41)) * np.exp(-x) / scale
smooth_density = strength * grid / scale**2 * np.exp(-grid / scale)
fourier = sideband_ratio(smooth_density, fine)[:3201]
fourier_error = np.max(np.abs(fourier - series)) / np.max(series)
assert fourier_error < 1e-4
series_recovered = recover(series[::4], 4 * fine)
series_error = (np.max(np.abs(series_recovered - smooth_density[:3201:4]))
                / np.max(smooth_density))
assert series_error < 1e-3

# ---- Model density of the worked example ----
zpl_energy = 1950.0
edge = 165.0
acoustic, local_weight, optical = 1.0, 2.2, 0.3
local_energy, local_sigma = 65.0, 8.0
optical_energy, optical_sigma = 145.0, 4.0


def gaussian(energy, centre, sigma):
    return (np.exp(-0.5 * ((energy - centre) / sigma)**2)
            / (sigma * np.sqrt(2 * np.pi)))


slope_zero = 8 * acoustic / edge**2
density = (slope_zero * grid * np.clip(1 - (grid / edge)**2, 0, None)**3
           + local_weight * gaussian(grid, local_energy, local_sigma)
           + optical * gaussian(grid, optical_energy, optical_sigma))
total_s = fine * np.sum(density)
zpl_weight = np.exp(-total_s)
ratio = sideband_ratio(density, fine)
resolvent = sideband_ratio(density, fine, -1)
mean_loss = fine * np.sum(grid * ratio) * zpl_weight
relaxation = fine * np.sum(grid * density)
assert abs(mean_loss - relaxation) < 1e-6 * relaxation
top = 2001  # fine-grid points from 0 to 250 meV
peak_index = int(round(local_energy / fine))
zpl_share = density[peak_index] / ratio[peak_index]

# ---- Test: step error and its order ----
step_errors = []
for stride in (16, 32):
    h = stride * fine
    error = recover(ratio[:top:stride], h) - density[:top:stride]
    predicted = -h**2 * slope_zero / 12 * resolvent[:top:stride]
    step_errors.append(np.max(np.abs(error)))
    if stride == 16:
        step_mismatch = np.max(np.abs(error - predicted)) / step_errors[0]
order_ratio = step_errors[1] / step_errors[0]
assert step_mismatch < 0.1
assert abs(order_ratio - 4) < 0.4

# ---- Test: response to an error in the ZPL area ----
h = 0.5
r_half = ratio[:top:4]
s_half = density[:top:4]
clean = recover(r_half, h)
epsilon = 1e-4
response = (recover(r_half / (1 + epsilon), h) - clean) / epsilon
q_half = resolvent[:top:4]
area_mismatch = np.max(np.abs(response - q_half)) / np.max(np.abs(q_half))
assert area_mismatch < 0.01

# ---- Test: propagation of white noise ----
rng = np.random.default_rng(7)
r_one = ratio[:top:8]
q_one = resolvent[:top:8]
noise_sigma = 1e-4
noise = noise_sigma * rng.standard_normal((400, len(r_one)))
noise[:, 0] = 0.0
scatter = recover(r_one + noise, 1.0) - recover(r_one, 1.0)
measured_gain = np.sqrt(np.mean(scatter[:, 200:]**2)) / noise_sigma
variances = [1 + np.sum(q_one[1:k]**2) for k in range(200, len(q_one))]
predicted_gain = np.sqrt(np.mean(variances))
assert abs(measured_gain / predicted_gain - 1) < 0.04

# ---- Worked example: synthetic measurement and its reduction ----
fwhm = 1.0
sigma_instrument = fwhm / np.sqrt(8 * np.log(2))
time = 2 * np.pi * np.fft.fftfreq(points, fine)
full_line = np.fft.ifft(np.exp(fine * np.fft.fft(density) - total_s)
                        * np.exp(-0.5 * (sigma_instrument * time)**2)).real / fine
data_step = 2 * fine
index = np.arange(-40, 4001)
loss = data_step * index
photon_factor = ((zpl_energy - loss) / zpl_energy)**3
counts = full_line[(2 * index) % points] * photon_factor
side = loss > 20
sideband_peak = np.max(counts[side])
peak_photon = zpl_energy - loss[side][np.argmax(counts[side])]
noise_fraction = 0.005
counts = counts + noise_fraction * sideband_peak * rng.standard_normal(len(loss))

reduced = counts / photon_factor
cut = 3.0
fit = (loss > cut) & (loss <= 2 * cut)
slope = np.sum(reduced[fit] * loss[fit]) / np.sum(loss[fit]**2)
zpl_area = (data_step * np.sum(reduced[np.abs(loss) <= cut])
            - 0.5 * slope * cut**2)
positive = loss >= 0
sideband = np.where(loss <= cut, slope * loss, reduced)[positive]
found = recover(sideband[:1001] / zpl_area, data_step)
truth = density[:top:2]
area_s = np.log(data_step * np.sum(reduced) / zpl_area)
windows = ((0, 45), (45, 85), (85, 130), (130, 165), (165, 250))
table = [(low, high, window_weight(truth, data_step, low, high),
          window_weight(found, data_step, low, high)) for low, high in windows]
for low, high, true_value, found_value in table:
    assert abs(true_value - found_value) < 0.03
found_total = window_weight(found, data_step, 0, edge)
assert abs(area_s - total_s) < 0.03
assert abs(found_total - total_s) < 0.05
near_peak = slice(int(63 / data_step), int(67 / data_step) + 1)
true_peak, found_peak = np.mean(truth[near_peak]), np.mean(found[near_peak])

# ---- Size of neglected effects, noise-free data ----
effects = []


def add_effect(label, changed_ratio):
    result = recover(changed_ratio, h)
    effects.append((label, window_weight(result, h, 0, edge),
                    window_weight(result, h, edge, 250)))
    return result


add_effect("none", r_half)
boltzmann = const.k / const.e * 1e3
for temperature in (10.0, 77.0):
    thermal_energy = boltzmann * temperature
    active = np.arange(1, 2401)
    occupation = 1 / np.expm1(grid[active] / thermal_energy)
    thermal = density.copy()
    thermal[active] = density[active] * (1 + occupation)
    thermal[points - active] += density[active] * occupation
    thermal[0] = slope_zero * thermal_energy
    add_effect(f"T = {temperature:.0f} K",
               sideband_ratio(thermal, fine)[:top:4])
add_effect("ZPL area 5 % too large", r_half / 1.05)
half_energy = h * np.arange(len(r_half))
uncubed = add_effect("E^3 not divided out",
                     r_half * (1 - half_energy / zpl_energy)**3)
at_peak = int(local_energy / h)
tilt_found = uncubed[at_peak] / s_half[at_peak]
tilt_predicted = np.exp(-3 * local_energy / zpl_energy)
assert abs(tilt_found / tilt_predicted - 1) < 0.01

# ---- One effective mode: frequency change and non-Condon dipole ----
mode_s = 3.5
shift = np.sqrt(2 * mode_s)


def mode_recovery(stiffness, dipole_slope):
    weights = emission_weights(stiffness, shift, dipole_slope)[:12]
    relative = weights / weights[0]
    relative[0] = 0.0
    return recover(relative, 1.0)


kappa = 1.05
stiff = mode_recovery(kappa, 0.0)
tau = (1 - kappa) / (1 + kappa)
beta_squared = 2 * (kappa * shift / (1 + kappa))**2
second_predicted = beta_squared * tau + tau**2 / 2
assert abs(stiff[1] - beta_squared) < 1e-8
assert abs(stiff[2] - second_predicted) < 1e-8
non_condon = mode_recovery(1.0, 0.05)

# ---- Output ----
wavelength = const.h * const.c / const.e * 1e12  # nm times meV
print(f"three-mode recovery, largest error: {lattice_error:.1e}")
print(f"Fourier line against series, relative error: {fourier_error:.1e}")
print(f"solver on series data, relative error: {series_error:.1e}")
print(f"step error at 2 meV: {step_errors[0]:.2e} 1/meV")
print(f"step error ratio, 4 meV to 2 meV: {order_ratio:.3f}")
print(f"step error formula, relative mismatch: {step_mismatch:.4f}")
print(f"ZPL-area formula, relative mismatch: {area_mismatch:.1e}")
print(f"noise gain at 1 meV step, sampled: {measured_gain:.3f}")
print(f"noise gain at 1 meV step, formula: {predicted_gain:.3f}")
print(f"ZPL energy: {zpl_energy / 1000:.3f} eV = {wavelength / zpl_energy:.1f} nm")
print(f"acoustic part: weight {acoustic:.1f}, edge {edge:.0f} meV")
print(f"local part: weight {local_weight:.1f}, centre {local_energy:.0f} meV, "
      f"sigma {local_sigma:.0f} meV")
print(f"optical part: weight {optical:.1f}, centre {optical_energy:.0f} meV, "
      f"sigma {optical_sigma:.0f} meV")
print(f"input total Huang-Rhys factor: {total_s:.4f}")
print(f"ZPL weight w0: {zpl_weight:.5f}; 1/w0: {1 / zpl_weight:.2f}")
print(f"mean phonon energy loss: {mean_loss:.2f} meV")
print(f"initial slope of S: {slope_zero:.3e} 1/meV^2")
print(f"share of w*A from ZPL term at 65 meV: {zpl_share:.4f}")
print(f"sideband maximum: {peak_photon / 1000:.4f} eV = "
      f"{wavelength / peak_photon:.1f} nm")
print(f"instrument FWHM: {fwhm:.1f} meV; data step: {data_step:.2f} meV")
print(f"noise, fraction of sideband maximum: {noise_fraction:.3f}")
print(f"ZPL integration half-width: {cut:.1f} meV")
print(f"ZPL area found: {zpl_area:.5f}")
print(f"total S from areas: {area_s:.4f}")
print(f"total S from recovered density, 0-165 meV: {found_total:.4f}")
for low, high, true_value, found_value in table:
    print(f"S in {low}-{high} meV: input {true_value:.4f}, found {found_value:.4f}")
print(f"mean S, 63-67 meV: input {true_peak:.5f}, found {found_peak:.5f} 1/meV")
for label, inside, above in effects:
    print(f"effect {label}: S(0-165) {inside:.4f}, S(165-250) {above:.4f}")
print(f"S(65 meV) factor without E^3 division: found {tilt_found:.4f}, "
      f"tilt rule {tilt_predicted:.4f}")
print(f"one-mode input S: {mode_s:.2f}")
print(f"initial mode 5 % stiffer: s1 {stiff[1]:.4f}, s2 {stiff[2]:.4f}")
print(f"same, s2 from formula: {second_predicted:.4f}")
print(f"dipole slope 5 %: s1 {non_condon[1]:.4f}, s2 {non_condon[2]:.4f}")
print("checks complete")
```

Running it gives:

```
three-mode recovery, largest error: 5.6e-16
Fourier line against series, relative error: 5.1e-06
solver on series data, relative error: 6.6e-05
step error at 2 meV: 1.15e-05 1/meV
step error ratio, 4 meV to 2 meV: 4.050
step error formula, relative mismatch: 0.0039
ZPL-area formula, relative mismatch: 2.0e-04
noise gain at 1 meV step, sampled: 1.256
noise gain at 1 meV step, formula: 1.237
ZPL energy: 1.950 eV = 635.8 nm
acoustic part: weight 1.0, edge 165 meV
local part: weight 2.2, centre 65 meV, sigma 8 meV
optical part: weight 0.3, centre 145 meV, sigma 4 meV
input total Huang-Rhys factor: 3.5000
ZPL weight w0: 0.03020; 1/w0: 33.12
mean phonon energy loss: 253.55 meV
initial slope of S: 2.938e-04 1/meV^2
share of w*A from ZPL term at 65 meV: 0.9715
sideband maximum: 1.8850 eV = 657.7 nm
instrument FWHM: 1.0 meV; data step: 0.25 meV
noise, fraction of sideband maximum: 0.005
ZPL integration half-width: 3.0 meV
ZPL area found: 0.03019
total S from areas: 3.4994
total S from recovered density, 0-165 meV: 3.4962
S in 0-45 meV: input 0.2815, found 0.2804
S in 45-85 meV: input 2.6154, found 2.6186
S in 85-130 meV: input 0.2827, found 0.2787
S in 130-165 meV: input 0.3204, found 0.3185
S in 165-250 meV: input 0.0000, found 0.0018
mean S, 63-67 meV: input 0.11995, found 0.11988 1/meV
effect none: S(0-165) 3.5000, S(165-250) 0.0000
effect T = 10 K: S(0-165) 3.5002, S(165-250) 0.0006
effect T = 77 K: S(0-165) 3.5178, S(165-250) 0.0244
effect ZPL area 5 % too large: S(0-165) 3.5136, S(165-250) -0.0747
effect E^3 not divided out: S(0-165) 3.1138, S(165-250) -0.0085
S(65 meV) factor without E^3 division: found 0.9033, tilt rule 0.9048
one-mode input S: 3.50
initial mode 5 % stiffer: s1 3.6728, s2 -0.0893
same, s2 from formula: -0.0893
dipole slope 5 %: s1 3.6732, s2 -0.0077
checks complete
```
